# A failing check and its repair

Subject: Why oxygen in bcc niobium prefers the smaller octahedral hole.

```python
"""Oxygen in bcc niobium: octahedral or tetrahedral site?

Result under test: the tetrahedral hole is larger and wins in a rigid
lattice, but with relaxed Nb atoms and Nb-O bonds the octahedral site wins;
its two close neighbours move apart and make a tetragonal distortion.
Symbols: a cubic edge, d contact length, u neighbour displacement,
P = -dE/d(strain) dipole tensor, Cp = (C11-C12)/2, B bulk modulus.
Nb-Nb: Finnis-Sinclair potential. Nb-O: Morse bonds, round parameters.
Internal units: angstrom and eV. Oxygen sits at the origin.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize, brentq

A_EDGE = 3.3008
FS_D, FS_A, FS_C = 3.915354, 3.013789, 4.20
FS_C0, FS_C1, FS_C2 = -1.5640104, 2.0055779, -0.4663764
NN = np.sqrt(3) * A_EDGE / 2
TO_GPA = sc.e * 1e30 / 1e9
STRAIN_SCALE = 30.0
DEPTH, LENGTH, DECAY = 1.2, 2.2, 2.0
FIRST_SHELL = 2.6


class Crystal:
    """Periodic bcc cell with the chosen interstitial site at the origin."""

    def __init__(self, site, cells=5):
        self.site = site
        box = cells * A_EDGE
        corner = np.array([(i, j, k) for i in range(cells)
                           for j in range(cells) for k in range(cells)], float)
        shift = {"oct": (0.5, 0, 0), "tet": (0.5, 0, 0.25)}[site]
        pos = (np.vstack([corner, corner + 0.5]) - shift) * A_EDGE
        self.pos = pos - box * np.round(pos / box)
        self.n = len(pos)
        self.volume = box**3
        sep = self.pos[None] - self.pos[:, None]
        sep -= box * np.round(sep / box)
        dist = np.linalg.norm(sep, axis=2)
        self.i, self.j = np.where(np.triu(dist < 5.0, 1))
        self.sep = sep[self.i, self.j]
        self.r_site = np.linalg.norm(self.pos, axis=1)
        # inversion for the octahedral site, fourfold rotoinversion for the other
        gen = -np.eye(3) if site == "oct" else np.array(
            [[0., -1, 0], [1, 0, 0], [0, 0, -1]])
        self.ops = []
        for power in range(4):
            m = np.linalg.matrix_power(gen, power)
            diff = (self.pos @ m.T)[:, None] - self.pos[None]
            diff -= box * np.round(diff / box)
            d2 = (diff**2).sum(axis=2)
            assert d2.min(axis=1).max() < 1e-12
            self.ops.append((m, d2.argmin(axis=1)))

    def symmetrize(self, w):
        out = np.zeros_like(w)
        for m, perm in self.ops:
            out[perm] += w @ m.T / 4
        return out


def evaluate(cr, w, strain, bond=None, reach=FIRST_SHELL, core=0.0):
    """Return lattice energy, bond energy, gradient in w, gradient in strain."""
    stretch = 1 + strain
    s = cr.sep + w[cr.j] - w[cr.i]
    v = s * stretch
    r = np.sqrt((v**2).sum(axis=1))
    t = np.minimum(r - FS_C, 0)
    poly = FS_C0 + FS_C1 * r + FS_C2 * r**2
    pair = t**2 * poly
    dpair = 2 * t * poly + t**2 * (FS_C1 + 2 * FS_C2 * r)
    if core:
        squeeze = np.maximum(NN - r, 0)
        pair = pair + core * squeeze**3
        dpair = dpair - 3 * core * squeeze**2
    q = np.minimum(r - FS_D, 0)
    rho = (np.bincount(cr.i, q**2, cr.n) + np.bincount(cr.j, q**2, cr.n))
    root = np.sqrt(rho)
    e_lat = pair.sum() - FS_A * root.sum()
    demb = -FS_A / (2 * root)
    gv = ((dpair + (demb[cr.i] + demb[cr.j]) * 2 * q) / r)[:, None] * v
    g_strain = (gv * s).sum(axis=0)
    gs = gv * stretch
    gw = np.stack([np.bincount(cr.j, gs[:, k], cr.n)
                   - np.bincount(cr.i, gs[:, k], cr.n) for k in range(3)], axis=1)
    e_bond = 0.0
    if bond is not None:
        near = np.where(cr.r_site < reach)[0]
        s = cr.pos[near] + w[near]
        v = s * stretch
        r = np.linalg.norm(v, axis=1)
        e, de = bond(r)
        e_bond = e.sum()
        gv = (de / r)[:, None] * v
        g_strain = g_strain + (gv * s).sum(axis=0)
        gw[near] += gv * stretch
    return e_lat, e_bond, gw, g_strain


def morse(depth=DEPTH, length=LENGTH):
    def bond(r):
        y = np.exp(-DECAY * (r - length))
        return depth * (y * y - 2 * y), 2 * depth * DECAY * (y - y * y)
    return bond


def wall(contact):
    """Nearly hard contact: Nb may not come closer to O than this length."""
    def bond(r):
        g = np.minimum(r - contact, 0)
        return 500 * g**2, 1000 * g
    return bond


def relax(cr, bond, start=0.0, reach=FIRST_SHELL, core=0.0, free_cell=False):
    w0 = np.zeros((cr.n, 3))
    close = cr.r_site < start
    w0[close] = cr.pos[close] * (start / cr.r_site[close] - 1)[:, None]
    size = 3 * cr.n

    def unpack(x):
        w = cr.symmetrize(x[:size].reshape(-1, 3))
        return w, (x[size:] / STRAIN_SCALE if free_cell else np.zeros(3))

    e_ref = -evaluate(cr, 0 * w0, np.zeros(3))[0]

    def objective(x):
        w, strain = unpack(x)
        el, eb, gw, ge = evaluate(cr, w, strain, bond, reach, core)
        g = cr.symmetrize(gw).ravel()
        if free_cell:
            g = np.concatenate([g, ge / STRAIN_SCALE])
        return el + eb + e_ref, g

    x0 = np.concatenate([w0.ravel(), np.zeros(3 if free_cell else 0)])
    res = minimize(objective, x0, jac=True, method="L-BFGS-B",
                   options=dict(maxiter=3000, maxcor=20, ftol=1e-14, gtol=1e-4))
    assert np.abs(res.jac).max() < 1e-2, "relaxation not converged"
    w, strain = unpack(res.x)
    el, eb, gw, ge = evaluate(cr, w, strain, bond, reach, core)
    return dict(total=res.fun, strain_energy=el + e_ref, bond=eb, w=w,
                cell=strain, P=-ge)


octa, tetra = Crystal("oct"), Crystal("tet")
sites = (octa, tetra)
zero = np.zeros(3)

# Largest hole by a grid search over the cubic cell
axis = np.arange(24) / 24
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
clear = np.full(len(grid), 9.0)
for atom in (np.zeros(3), np.full(3, 0.5)):
    diff = grid - atom
    diff -= np.round(diff)
    clear = np.minimum(clear, np.linalg.norm(diff, axis=1))
r_oct, r_tet = octa.r_site.min(), tetra.r_site.min()
assert abs(clear.max() * A_EDGE - r_tet) < 1e-9 and r_tet > r_oct
assert abs(r_tet - np.sqrt(5) * A_EDGE / 4) < 1e-9
assert abs(r_oct - A_EDGE / 2) < 1e-9


# Independent springs: explicit sum over overlapping atoms against closed form
def spring_sum(cr, d):
    return 0.5 * (np.maximum(d - cr.r_site, 0)**2).sum()


d_spring = brentq(lambda d: spring_sum(octa, d) - spring_sum(tetra, d),
                  1.95, 2.333)
d_formula = A_EDGE * (np.sqrt(5 / 8) - 0.5) / (np.sqrt(2) - 1)
assert abs(d_spring - d_formula) < 1e-8

# Forces and strain gradient against finite differences
rng = np.random.default_rng(1)
w_test, s_test = 0.03 * rng.normal(size=(octa.n, 3)), 0.01 * rng.normal(size=3)
w_dir, s_dir = rng.normal(size=(octa.n, 3)), rng.normal(size=3)
h = 1e-5
plus = evaluate(octa, w_test + h * w_dir, s_test + h * s_dir, morse(), core=5.)
minus = evaluate(octa, w_test - h * w_dir, s_test - h * s_dir, morse(), core=5.)
here = evaluate(octa, w_test, s_test, morse(), core=5.)
slope = (plus[0] + plus[1] - minus[0] - minus[1]) / (2 * h)
exact_slope = (here[2] * w_dir).sum() + here[3] @ s_dir
assert abs(slope - exact_slope) < 1e-4 * (1 + abs(exact_slope))

# Perfect crystal: pressure and elastic constants
w_zero = np.zeros((octa.n, 3))
perfect = evaluate(octa, w_zero, zero)
pressure = -perfect[3].mean() / octa.volume * TO_GPA
assert abs(pressure) < 0.5
step = np.array([1e-4, 0, 0])
column = (evaluate(octa, w_zero, step)[3]
          - evaluate(octa, w_zero, -step)[3]) / (2e-4 * octa.volume)
c11, c12 = column[0], column[1]
bulk, c_prime = (c11 + 2 * c12) / 3, (c11 - c12) / 2
assert c_prime > 0 and 150 < bulk * TO_GPA < 195
omega = octa.volume / octa.n

# Small forced displacement (0.005 nm): K = E/u^2, within 3 % of harmonic value
u_small = 0.05
stiff = [relax(cr, wall(r + u_small), r + u_small)["total"] / u_small**2
         for cr, r in ((octa, r_oct), (tetra, r_tet))]
ratio = stiff[1] / stiff[0]
contacts = [1.9, 2.0, 2.1, 2.2, 2.3]
contact_energy = [[relax(cr, wall(d), d)["total"] for cr in sites]
                  for d in contacts]
assert contact_energy[0][1] < contact_energy[0][0]

# Bonds: rigid lattice, then relaxed in site symmetry (tet falls 0.23 eV if freed)
rigid = [evaluate(cr, w_zero, zero, morse())[1] for cr in sites]
full = [relax(cr, morse(), 2.0) for cr in sites]
gap = full[1]["total"] - full[0]["total"]
assert rigid[1] < rigid[0], "rigid lattice should favour tetrahedral"
assert gap > 0, "relaxed lattice should favour octahedral"


def lengths(cr, result):
    near = cr.r_site < FIRST_SHELL
    order = np.argsort(cr.r_site[near])
    return np.linalg.norm((cr.pos + result["w"])[near], axis=1)[order]


len_o, len_t = lengths(octa, full[0]), lengths(tetra, full[1])
assert len(len_o) == 6 and len(len_t) == 4
bond_close = morse()(len_o[:2])[0].sum()
bond_far = morse()(len_o[2:])[0].sum()

# Dipole tensor: weak forces must give the sum of force times position
for cr in sites:
    weak_bond = morse(DEPTH * 0.002)
    weak = relax(cr, weak_bond)
    near = cr.r_site < FIRST_SHELL
    vec = (cr.pos + weak["w"])[near]
    r = np.linalg.norm(vec, axis=1)
    force = -(weak_bond(r)[1] / r)[:, None] * vec
    from_force = (force * cr.pos[near]).sum(axis=0)
    assert np.abs(weak["P"] - from_force).max() < 0.03 * np.abs(from_force).max()

P_o, P_t = full[0]["P"], full[1]["P"]
assert P_o[0] > P_o[1] and abs(P_o[1] - P_o[2]) < 0.02
assert P_t[0] > P_t[2] and abs(P_t[0] - P_t[1]) < 0.02
# Strain predicted from P against a cell that deforms freely
free = [relax(cr, morse(), 2.0, free_cell=True) for cr in sites]
predicted = [(P[0] - P[2]) / (2 * c_prime * octa.volume) for P in (P_o, P_t)]
found = [f["cell"][0] - f["cell"][2] for f in free]
for guess, actual in zip(predicted, found):
    assert abs(guess - actual) < 0.15 * abs(actual)
shape_o = (P_o[0] - P_o[2]) / (2 * c_prime * omega)
shape_t = (P_t[2] - P_t[0]) / (2 * c_prime * omega)
vol_o, vol_t = [P.sum() / (3 * bulk * omega) for P in (P_o, P_t)]
load = 100e6 / (TO_GPA * 1e9)
splitting = (P_o[0] - P_o[2]) * load / (2 * c_prime)


# What the model leaves out or fixes by choice
def site_gap(**kw):
    bond = kw.pop("bond", morse())
    pair = kw.pop("pair", sites)
    e = [relax(cr, bond, 2.0, **kw)["total"] for cr in pair]
    return e[1] - e[0]


gap_short = {length: site_gap(bond=morse(length=length))
             for length in (2.0, 2.1)}
gap_tail = site_gap(reach=4.5)
gap_core = site_gap(core=5.0)
gap_size = {n: site_gap(pair=(Crystal("oct", n), Crystal("tet", n)))
            for n in (4, 6)}


def tet_excess(factor):
    return relax(tetra, morse(DEPTH * factor), 2.0)["total"] - full[0]["total"]


gap_saturated = tet_excess(np.sqrt(6 / 4))
critical = brentq(tet_excess, 1.0, 3.0, xtol=2e-3)


def oxygen_springs(cr, result):
    """Force constants of O against the relaxed, then frozen, Nb atoms."""
    atoms = (cr.pos + result["w"])[cr.r_site < FIRST_SHELL]

    def energy(x):
        return morse()(np.linalg.norm(atoms - x, axis=1))[0].sum()
    e, hh = np.eye(3) * 0.01, np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            hh[i, j] = (energy(e[i] + e[j]) - energy(e[i] - e[j])
                        - energy(e[j] - e[i]) + energy(-e[i] - e[j])) / 4e-4
    return np.linalg.eigvalsh(hh)


spring_o, spring_t = [oxygen_springs(c, f) for c, f in zip(sites, full)]
assert spring_o.min() > 0
mass_o = 15.999 * sc.atomic_mass
zero_point = 0.5 * sc.hbar * np.sqrt(spring_o * sc.e * 1e20 / mass_o).sum() / sc.e

metal_radius = NN / 2
print(f"cubic edge a: {A_EDGE/10:.5f} nm; Nb atoms in cell: {octa.n}")
print(f"Nb radius (half neighbour distance): {metal_radius/10:.4f} nm")
print(f"oct: 2 Nb at {r_oct/10:.4f}, 4 Nb at {A_EDGE/np.sqrt(2)/10:.4f} nm")
print(f"tet: 4 Nb at {r_tet/10:.4f} nm")
print(f"hole radius oct: {(r_oct-metal_radius)/10:.4f} nm")
print(f"hole radius tet: {(r_tet-metal_radius)/10:.4f} nm")
print(f"cohesive energy: {-perfect[0]/octa.n:.3f} eV per Nb")
print(f"B: {bulk*TO_GPA:.1f} GPa; C': {c_prime*TO_GPA:.1f} GPa")
print(f"volume per Nb: {omega/1000:.5f} nm^3")
print(f"spring threshold d: {d_spring/10:.4f} nm = {d_spring/A_EDGE:.4f} a")
print(f"K oct: {stiff[0]*100:.0f} eV/nm^2; K tet: {stiff[1]*100:.0f} eV/nm^2")
print(f"K tet / K oct: {ratio:.3f}")
if ratio > 1:
    root = np.sqrt(ratio)
    d_coupled = (root * r_tet - r_oct) / (root - 1)
    print(f"threshold d from these K: {d_coupled/10:.4f} nm")
print("contact only: d (nm), strain energy oct, tet (eV)")
for d, (eo, et) in zip(contacts, contact_energy):
    print(f"  {d/10:.2f}  {eo:.3f}  {et:.3f}")
print(f"Morse: {DEPTH} eV, {LENGTH/10:.2f} nm, decay {DECAY*10:.0f} per nm")
print(f"rigid lattice energy oct: {rigid[0]:.3f} eV; tet: {rigid[1]:.3f} eV")
print(f"relaxed oct lengths: 2 at {len_o[0]/10:.4f}, 4 at {len_o[2]/10:.4f} nm")
print(f"relaxed tet lengths: 4 at {len_t[0]/10:.4f} nm")
print(f"strain energy oct: {full[0]['strain_energy']:.3f} eV; "
      f"tet: {full[1]['strain_energy']:.3f} eV")
print(f"oct bonds: close two {bond_close:.3f} eV, other four {bond_far:.3f} eV")
print(f"tet bonds: all four {full[1]['bond']:.3f} eV")
print(f"total oct: {full[0]['total']:.3f} eV; tet: {full[1]['total']:.3f} eV")
print(f"tet minus oct, relaxed in site symmetry: {gap:.3f} eV")
print(f"P oct (xx, yy, zz): {P_o[0]:.2f}, {P_o[1]:.2f}, {P_o[2]:.2f} eV")
print(f"P tet (xx, yy, zz): {P_t[0]:.2f}, {P_t[1]:.2f}, {P_t[2]:.2f} eV")
print(f"axis strain minus side strain, 1 at.% O, oct: {shape_o:.3f} %")
print(f"axis strain minus side strain, 1 at.% O, tet: {shape_t:.3f} %")
print(f"cell xx-zz strain oct: from P {predicted[0]*100:.4f} %, "
      f"free cell {found[0]*100:.4f} %")
print(f"cell xx-zz strain tet: from P {predicted[1]*100:.4f} %, "
      f"free cell {found[1]*100:.4f} %")
print(f"volume change per O / volume per Nb: oct {vol_o:.3f}, tet {vol_t:.3f}")
print(f"oct orientation splitting at 100 MPa: {splitting*1000:.2f} meV")
print(f"thermal energy kT at 300 K: {sc.k*300/sc.e*1000:.2f} meV")
print("tet minus oct under changed assumptions (eV):")
for length, value in gap_short.items():
    print(f"  bond length {length/10:.2f} nm: {value:.3f}")
print(f"  bonds to all Nb within 0.45 nm: {gap_tail:.3f}")
print(f"  tet bonds deeper by sqrt(6/4): {gap_saturated:.3f}")
print(f"  stiffer Nb-Nb core (5000 eV/nm^3): {gap_core:.3f}")
for n, value in gap_size.items():
    print(f"  cell of {2*n**3} Nb atoms: {value:.3f}")
print(f"tet bond depth factor that gives a tie: {critical:.3f}")
print(f"lowest O force constant oct: {spring_o.min()*100:.0f} eV/nm^2")
print(f"lowest O force constant tet: {spring_t.min()*100:.0f} eV/nm^2")
print(f"O zero-point energy, oct, Nb frozen: {zero_point:.3f} eV")
print("all assertions hold")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 237, in <module>
    assert np.abs(weak["P"] - from_force).max() < 0.03 * np.abs(from_force).max()
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program fixed the cubic edge at the rounded value 0.33008 nm, which is not exactly the zero-pressure edge of the potential. The small leftover stress, multiplied by the volume of the 250-atom cell, entered P = −∂E/∂ε and is not negligible against the 3 % tolerance on the tiny dipole of the weak bonds used in the failed test; the old pressure limit of 0.5 GPa was too loose to catch it. The edge is now computed from the zero of the energy slope, and the pressure limit is tightened to 1e-6 GPa. The weak bonds are also reduced from 0.002 to 0.0005 of full depth, because the force formula holds only to first order in the displacements; the 3 % tolerance is unchanged, and weaker bonds make the test more sensitive to any leftover stress.

The change:

```diff
@@ -13,7 +13,21 @@
 from scipy.optimize import minimize, brentq
 
-A_EDGE = 3.3008
 FS_D, FS_A, FS_C = 3.915354, 3.013789, 4.20
 FS_C0, FS_C1, FS_C2 = -1.5640104, 2.0055779, -0.4663764
+
+
+def energy_per_atom(a):
+    """Perfect bcc crystal: only 8 first and 6 second neighbours interact."""
+    total, rho = 0, 0
+    for count, r in ((8, np.sqrt(3) * a / 2), (6, a)):
+        total += count / 2 * (r - FS_C)**2 * (FS_C0 + FS_C1 * r + FS_C2 * r**2)
+        rho += count * (r - FS_D)**2
+    return total - FS_A * np.sqrt(rho)
+
+
+# Zero-pressure edge; the slope is taken with a complex step (no rounding loss).
+# A rounded edge would leave a stress that pollutes the dipole tensor.
+A_EDGE = brentq(lambda a: energy_per_atom(a + 1e-20j).imag / 1e-20,
+                3.2, 3.4, xtol=1e-13)
 NN = np.sqrt(3) * A_EDGE / 2
 TO_GPA = sc.e * 1e30 / 1e9
@@ -188,5 +202,5 @@
 perfect = evaluate(octa, w_zero, zero)
 pressure = -perfect[3].mean() / octa.volume * TO_GPA
-assert abs(pressure) < 0.5
+assert abs(pressure) < 1e-6
 step = np.array([1e-4, 0, 0])
 column = (evaluate(octa, w_zero, step)[3]
@@ -226,7 +240,8 @@
 bond_far = morse()(len_o[2:])[0].sum()
 
-# Dipole tensor: weak forces must give the sum of force times position
+# Dipole tensor: in the limit of weak forces it must equal the sum of force
+# times position, since lattice stress is of second order in displacement
 for cr in sites:
-    weak_bond = morse(DEPTH * 0.002)
+    weak_bond = morse(DEPTH * 0.0005)
     weak = relax(cr, weak_bond)
     near = cr.r_site < FIRST_SHELL
```

The mended program passes:

```
cubic edge a: 0.33008 nm; Nb atoms in cell: 250
Nb radius (half neighbour distance): 0.1429 nm
oct: 2 Nb at 0.1650, 4 Nb at 0.2334 nm
tet: 4 Nb at 0.1845 nm
hole radius oct: 0.0221 nm
hole radius tet: 0.0416 nm
cohesive energy: 7.570 eV per Nb
B: 171.0 GPa; C': 56.7 GPa
volume per Nb: 0.01798 nm^3
spring threshold d: 0.2315 nm = 0.7015 a
K oct: 506 eV/nm^2; K tet: 1244 eV/nm^2
K tet / K oct: 2.457
threshold d from these K: 0.2188 nm
contact only: d (nm), strain energy oct, tet (eV)
  0.19  0.266  0.037
  0.20  0.452  0.294
  0.21  0.655  0.756
  0.22  0.872  1.325
  0.23  1.262  1.951
Morse: 1.2 eV, 0.22 nm, decay 20 per nm
rigid lattice energy oct: 2.682 eV; tet: 0.324 eV
relaxed oct lengths: 2 at 0.2122, 4 at 0.2216 nm
relaxed tet lengths: 4 at 0.2098 nm
strain energy oct: 0.705 eV; tet: 0.749 eV
oct bonds: close two -2.331 eV, other four -4.795 eV
tet bonds: all four -4.554 eV
total oct: -6.422 eV; tet: -3.806 eV
tet minus oct, relaxed in site symmetry: 2.616 eV
P oct (xx, yy, zz): 5.83, -2.47, -2.47 eV
P tet (xx, yy, zz): 4.28, 4.28, 0.98 eV
axis strain minus side strain, 1 at.% O, oct: 0.652 %
axis strain minus side strain, 1 at.% O, tet: -0.259 %
cell xx-zz strain oct: from P 0.2608 %, free cell 0.2600 %
cell xx-zz strain tet: from P 0.1038 %, free cell 0.1040 %
volume change per O / volume per Nb: oct 0.016, tet 0.166
oct orientation splitting at 100 MPa: 7.32 meV
thermal energy kT at 300 K: 25.85 meV
tet minus oct under changed assumptions (eV):
  bond length 0.20 nm: 1.695
  bond length 0.21 nm: 2.171
  bonds to all Nb within 0.45 nm: 0.477
  tet bonds deeper by sqrt(6/4): 1.584
  stiffer Nb-Nb core (5000 eV/nm^3): 2.506
  cell of 128 Nb atoms: 2.597
  cell of 432 Nb atoms: 2.624
tet bond depth factor that gives a tie: 1.565
lowest O force constant oct: 1669 eV/nm^2
lowest O force constant tet: 1077 eV/nm^2
O zero-point energy, oct, Nb frozen: 0.111 eV
all assertions hold
```
